# Brillouin's theorem for term-dependent Hartree-Fock states and its unprotected substitutions: a numerical check

```python
"""Brillouin's theorem for term-dependent Hartree-Fock, tested on Si7+ 1s2 2s2 2p3.

Result under test: if the radial functions make the energy of the LS state Phi
stationary, then <Phi|H E|Phi> = 0, with E = sum_{m,spin} a+(n'l m spin) a(nl m spin).
For 2p -> 3p, E|Phi> = sqrt(3) sum_p c_p |2p2(p) 3p LS>; the single couplings
M_p = <2p2(p) 3p LS|H|Phi> obey M_p = sqrt(3) c_p (ebar - e_p) R2(2p 2p; 3p 2p),
where e_p is the F2 coefficient of parent p and ebar = sum_p c_p^2 e_p.
For 2s -> 3s, the singlet pair is uncoupled and the triplet pair has
|M| = sqrt(2S(S+1))/3 |R1(2s 2p; 2p 3s)|.
Hartree atomic units. A state is a dictionary {determinant bit mask: amplitude}.
"""
import itertools
import math
from functools import lru_cache
import numpy as np
from scipy.constants import physical_constants
from scipy.special import eval_genlaguerre, gammaln
from sympy.physics.wigner import gaunt

Z = 14
EV = physical_constants["Hartree energy in eV"][0]
ELL = (0, 0, 1, 0, 1)                     # shells 0..4 are 1s, 2s, 2p, 3s, 3p
ALL = (0, 1, 2, 3, 4)
ORB = [(s, m, ms) for s in ALL for m in range(-ELL[s], ELL[s] + 1)
       for ms in (0.5, -0.5)]
INDEX = {orb: i for i, orb in enumerate(ORB)}

# ---------- determinants and angular momentum ----------


def excite(det, removed, created):
    sign = 1
    for orbitals, present in ((removed, 1), (created, 0)):
        for q in orbitals:
            if (det >> q) & 1 != present:
                return 0, 0
            if bin(det & ((1 << q) - 1)).count("1") % 2:
                sign = -sign
            det ^= 1 << q
    return sign, det


def dot(u, v):
    return sum(x * v.get(d, 0.0) for d, x in u.items())


def one_body(state, terms):
    out = {}
    for det, amp in state.items():
        for (a, c), value in terms.items():
            sign, new = excite(det, (c,), (a,))
            if sign:
                out[new] = out.get(new, 0.0) + sign * value * amp
    return out


def momentum_squared(state, kind, shells):
    """J^2 = J- J+ + Jz^2 + Jz for the electrons in the given shells."""
    plus, jz = {}, {}
    for (s, m, ms), i in INDEX.items():
        if s not in shells:
            continue
        if kind == "L":
            jz[i, i], target = m, (s, m + 1, ms)
            step = math.sqrt(ELL[s] * (ELL[s] + 1) - m * (m + 1))
        else:
            jz[i, i], target, step = ms, (s, m, ms + 1), 1.0
        if target in INDEX:
            plus[INDEX[target], i] = step
    minus = {(c, a): value for (a, c), value in plus.items()}
    first = one_body(state, jz)
    total = {}
    for part in (one_body(one_body(state, plus), minus), one_body(first, jz), first):
        for det, amp in part.items():
            total[det] = total.get(det, 0.0) + amp
    return total


def coupled_state(occupation, L, S, extra=()):
    """The unique state with M_L = L, M_S = S and the requested momenta."""
    choices = [itertools.combinations([i for i, o in enumerate(ORB) if o[0] == s], n)
               for s, n in occupation.items()]
    dets = []
    for choice in itertools.product(*choices):
        used = [i for group in choice for i in group]
        if sum(ORB[i][1] for i in used) == L and sum(ORB[i][2] for i in used) == S:
            dets.append(sum(1 << i for i in used))
    penalty = np.zeros((len(dets), len(dets)))
    for kind, shells, J in (("L", ALL, L), ("S", ALL, S)) + tuple(extra):
        columns = [momentum_squared({d: 1.0}, kind, shells) for d in dets]
        op = np.array([[col.get(d, 0.0) for col in columns] for d in dets])
        op -= J * (J + 1) * np.eye(len(dets))
        penalty += op @ op
    values, vectors = np.linalg.eigh(penalty)
    assert values[0] < 1e-9 and (len(dets) == 1 or values[1] > 0.1)
    return {d: x for d, x in zip(dets, vectors[:, 0]) if abs(x) > 1e-13}


@lru_cache(None)
def angular(k, l, m, lp, mp):
    if (l + k + lp) % 2 or k < abs(l - lp) or k > l + lp or abs(m - mp) > k:
        return 0.0
    return ((-1) ** abs(m) * math.sqrt(4 * math.pi / (2 * k + 1))
            * float(gaunt(l, k, lp, -m, m - mp, mp)))


def hamiltonian(one, slater):
    """Return the function that applies H to a state."""
    @lru_cache(None)
    def repulsion(a, b, c, d):
        (sa, ma, xa), (sb, mb, xb) = ORB[a], ORB[b]
        (sc, mc, xc), (sd, md, xd) = ORB[c], ORB[d]
        if xa != xc or xb != xd or ma + mb != mc + md:
            return 0.0
        total = 0.0
        for k in range(3):
            factor = (angular(k, ELL[sa], ma, ELL[sc], mc)
                      * angular(k, ELL[sd], md, ELL[sb], mb))
            if factor:
                total += factor * slater(k, sa, sb, sc, sd)
        return total

    single = {(a, c): one(ORB[a][0], ORB[c][0])
              for a in range(len(ORB)) for c in range(len(ORB))
              if ORB[a][1:] == ORB[c][1:] and ELL[ORB[a][0]] == ELL[ORB[c][0]]}
    pairs = list(itertools.combinations(range(len(ORB)), 2))

    def apply(state):
        out = one_body(state, single)
        for det, amp in state.items():
            occupied = [i for i in range(len(ORB)) if (det >> i) & 1]
            for c, d in itertools.combinations(occupied, 2):
                for a, b in pairs:
                    value = repulsion(a, b, c, d) - repulsion(a, b, d, c)
                    if value:
                        sign, new = excite(det, (c, d), (b, a))
                        if sign:
                            out[new] = out.get(new, 0.0) + sign * value * amp
        return out
    return apply


# ---------- radial grid, Laguerre basis, Slater integrals ----------
PANELS, ORDER, RMAX, DECAY, NBASIS = 40, 12, 14.0, 6.0, 20
x, w = np.polynomial.legendre.leggauss(ORDER)
leg = np.polynomial.legendre.legvander(x, ORDER)
inner = np.outer(x + 1, np.ones(ORDER))
for n in range(1, ORDER):
    inner += np.outer(leg[:, n + 1] - leg[:, n - 1], leg[:, n])
inner *= 0.5 * w
edges = RMAX * np.linspace(0, 1, PANELS + 1) ** 2
half = np.diff(edges) / 2
r = (edges[:-1, None] + half[:, None] * (x + 1)).ravel()
weight = np.outer(half, w).ravel()
cumulative = (np.kron(np.tri(PANELS, k=-1), np.ones((ORDER, ORDER))) * weight
              + np.kron(np.diag(half), inner))
KERNEL = []
for k in range(3):
    lower = (weight * r ** (-k - 1.0))[:, None] * cumulative * r ** k
    KERNEL.append(lower + lower.T)

BASIS, KINETIC, CORE = [], [], []
for l in (0, 1):
    t, alpha = 2 * DECAY * r, 2 * l + 2
    f, df = [], []
    for n in range(NBASIS):
        norm = math.sqrt(2 * DECAY) * math.exp(
            0.5 * (gammaln(n + 1) - gammaln(n + alpha + 1)))
        envelope = norm * t ** (l + 1) * np.exp(-t / 2)
        poly = eval_genlaguerre(n, alpha, t)
        slope = -eval_genlaguerre(n - 1, alpha + 1, t) if n else 0.0 * t
        f.append(envelope * poly)
        df.append(2 * DECAY * envelope * (((l + 1) / t - 0.5) * poly + slope))
    f, df = np.array(f), np.array(df)
    assert np.allclose((f * weight) @ f.T, np.eye(NBASIS), atol=1e-7)
    kin = 0.5 * (df * weight) @ df.T + (f * (weight * l * (l + 1) / (2 * r * r))) @ f.T
    BASIS.append(f)
    KINETIC.append(kin)
    CORE.append(kin - (f * (weight * Z / r)) @ f.T)

# Slater integrals of hydrogenic functions against their exact values
h1s = 4 * Z ** 3 * r ** 2 * np.exp(-2 * Z * r)
h2p = Z ** 5 * r ** 4 * np.exp(-Z * r) / 24
assert abs(h1s @ KERNEL[0] @ h1s - 5 * Z / 8) < 1e-7
assert abs(h2p @ KERNEL[2] @ h2p - 45 * Z / 512) < 1e-7


def direct(k, l, density):
    return (BASIS[l] * (KERNEL[k] @ density)) @ BASIS[l].T


def exchange(k, l, orbital):
    product = BASIS[l] * orbital
    return product @ KERNEL[k] @ product.T


def solve(f2):
    """Hartree-Fock for 1s2 2s2 2p3 with coefficient f2 of F2(2p,2p)."""
    cs, cp = np.linalg.eigh(CORE[0])[1], np.linalg.eigh(CORE[1])[1]
    old_s = old_p = None
    change = 1.0
    for _ in range(300):
        s1, s2, p = cs[:, 0] @ BASIS[0], cs[:, 1] @ BASIS[0], cp[:, 0] @ BASIS[1]
        closed = 2 * (s1 * s1 + s2 * s2)
        fs = (CORE[0] + direct(0, 0, closed + 3 * p * p) - exchange(0, 0, s1)
              - exchange(0, 0, s2) - 0.5 * exchange(1, 0, p))
        fp = (CORE[1] + direct(0, 1, closed + 2 * p * p)
              + 2 * f2 / 3 * direct(2, 1, p * p)
              - (exchange(1, 1, s1) + exchange(1, 1, s2)) / 3)
        if old_s is not None:
            change = max(abs(fs - old_s).max(), abs(fp - old_p).max())
            fs, fp = 0.7 * fs + 0.3 * old_s, 0.7 * fp + 0.3 * old_p
        old_s, old_p = fs, fp
        cs, cp = np.linalg.eigh(fs)[1], np.linalg.eigh(fp)[1]
        if change < 1e-9:
            break
    assert change < 1e-9
    return [cs[:, 0], cs[:, 1], cp[:, 0], cs[:, 2], cp[:, 1]]


def integrals(orbitals):
    grid = [c @ BASIS[ELL[s]] for s, c in enumerate(orbitals)]

    def one(a, b):
        return orbitals[a] @ CORE[ELL[a]] @ orbitals[b]

    @lru_cache(None)
    def slater(k, a, b, c, d):
        return (grid[a] * grid[c]) @ KERNEL[k] @ (grid[b] * grid[d])
    return one, slater


def radial_energy(one, R, f2):
    e = 2 * one(0, 0) + 2 * one(1, 1) + 3 * one(2, 2)
    e += R(0, 0, 0, 0, 0) + R(0, 1, 1, 1, 1) + 4 * R(0, 0, 1, 0, 1) - 2 * R(0, 0, 1, 1, 0)
    e += sum(6 * R(0, s, 2, s, 2) - R(1, s, 2, 2, s) for s in (0, 1))
    return e + 3 * R(0, 2, 2, 2, 2) + f2 * R(2, 2, 2, 2, 2)


# ---------- F2 coefficients from determinants ----------
quadrupole = hamiltonian(lambda a, b: 0.0, lambda k, *shells: float(k == 2))


def f2_coefficient(n, L, S):
    state = coupled_state({2: n}, L, S)
    return dot(state, quadrupole(state))


TERMS = {"4S": (0, 1.5), "2D": (2, 0.5), "2P": (1, 0.5)}
PARENTS = {"3P": (1, 1), "1D": (2, 0), "1S": (0, 0)}
f_term = {t: f2_coefficient(3, *LS) for t, LS in TERMS.items()}
e_parent = {p: f2_coefficient(2, *LS) for p, LS in PARENTS.items()}
sizes = {t: (2 * L + 1) * (2 * S + 1) for t, (L, S) in TERMS.items()}
f_average = sum(sizes[t] * f_term[t] for t in TERMS) / sum(sizes.values())

print(f"Nuclear charge {Z}, electrons 7, hartree = {EV:.6f} eV")
print("25 x F2 coefficient, 2p3 terms:",
      ", ".join(f"{t} {25 * v + 0.0:.3f}" for t, v in f_term.items()),
      f", average {25 * f_average:.3f}")
print("25 x F2 coefficient, 2p2 parents:",
      ", ".join(f"{p} {25 * v:.3f}" for p, v in e_parent.items()))

REPLACE_P = {(INDEX[4, m, ms], INDEX[2, m, ms]): 1.0
             for m in (-1, 0, 1) for ms in (0.5, -0.5)}
REPLACE_S = {(INDEX[3, 0, ms], INDEX[1, 0, ms]): 1.0 for ms in (0.5, -0.5)}
saved = {}
for term, (L, S) in TERMS.items():
    orbitals = solve(f_term[term])
    one, R = integrals(orbitals)
    H = hamiltonian(one, R)
    phi = coupled_state({0: 2, 1: 2, 2: 3}, L, S)
    h_phi = H(phi)
    energy = dot(phi, h_phi)
    assert abs(energy - radial_energy(one, R, f_term[term])) < 1e-8
    kinetic = sum(q * orbitals[s] @ KINETIC[ELL[s]] @ orbitals[s]
                  for s, q in ((0, 2), (1, 2), (2, 3)))
    assert abs(energy / kinetic + 1) < 1e-6          # virial theorem
    substituted = one_body(phi, REPLACE_P)
    assert abs(dot(substituted, substituted) - 3) < 1e-10
    protected = dot(substituted, h_phi) / math.sqrt(3)
    assert abs(protected) < 1e-7
    R2 = R(2, 2, 2, 4, 2)
    print(f"{term}: E = {energy:.6f} hartree, R2(2p2p;3p2p) = {R2:.6f} hartree")
    print(f"{term}: protected 2p->3p coupling, size = {abs(protected):.1e} hartree")

    rows = []
    for name, (Lp, Sp) in PARENTS.items():
        if abs(Lp - 1) <= L <= Lp + 1 and abs(S - Sp) == 0.5:
            state = coupled_state({0: 2, 1: 2, 2: 2, 4: 1}, L, S,
                                  (("L", (2,), Lp), ("S", (2,), Sp)))
            c = dot(state, substituted) / math.sqrt(3)
            if c < 0:
                state, c = {d: -v for d, v in state.items()}, -c
            rows.append((name, c, dot(state, h_phi), state))
    assert abs(sum(c * c for _, c, _, _ in rows) - 1) < 1e-10
    mean = sum(c * c * e_parent[name] for name, c, _, _ in rows)
    assert abs(mean - f_term[term] / 3) < 1e-10
    for name, c, coupling, _ in rows:
        predicted = math.sqrt(3) * c * (mean - e_parent[name]) * R2
        assert abs(coupling - predicted) < 1e-7
        assert (abs(coupling) < 1e-7) if len(rows) == 1 else (abs(coupling) > 1e-4)
        shown = f"{coupling:.6f}" if len(rows) > 1 else f"{abs(coupling):.1e} (size)"
        print(f"   parent {name}: c^2 = {c * c:.6f}, c = {c:.6f}, M = {shown} hartree")

    pair = {}
    for spin in (0, 1):
        state = coupled_state({0: 2, 1: 1, 3: 1, 2: 3}, L, S,
                              (("S", (1, 3), spin), ("L", (2,), L), ("S", (2,), S)))
        pair[spin] = abs(dot(state, h_phi))
        overlap = abs(dot(state, one_body(phi, REPLACE_S))) / math.sqrt(2)
        assert abs(overlap - (1 - spin)) < 1e-10
    R1 = abs(R(1, 1, 2, 2, 3))
    assert pair[0] < 1e-7 and pair[1] > 1e-4
    assert abs(pair[1] - math.sqrt(2 * S * (S + 1)) / 3 * R1) < 1e-7
    print(f"   2s->3s: |R1(2s2p;2p3s)| = {R1:.6f}, singlet |M| = {pair[0]:.1e},"
          f" triplet |M| = {pair[1]:.6f} hartree")
    saved[term] = (orbitals, H, phi, energy, rows, substituted)

# ---------- 2P: one trial unoccupied p function within the basis ----------
orbitals, H, phi, energy, rows, substituted = saved["2P"]
trial = 1.0 / (1.0 + np.arange(NBASIS)) ** 2
trial -= (trial @ orbitals[2]) * orbitals[2]
trial /= np.linalg.norm(trial)
H_trial = hamiltonian(*integrals(orbitals[:4] + [trial]))
trial_image = H_trial(phi)
trial_coupling = dot(substituted, trial_image) / math.sqrt(3)
trial_parent = max(abs(dot(row[3], trial_image)) for row in rows)
assert abs(trial_coupling) < 1e-7 and trial_parent > 1e-4
print(f"2P, one trial p function within the basis: protected |M| = {abs(trial_coupling):.1e},"
      f" largest parent |M| = {trial_parent:.6f} hartree")

# ---------- 2P state built from configuration-average orbitals ----------
average = solve(f_average)
one_av, R_av = integrals(average)
image = hamiltonian(one_av, R_av)(phi)
average_energy = dot(phi, image)
violation = dot(substituted, image) / math.sqrt(3)
R2_av = R_av(2, 2, 2, 4, 2)
assert abs(violation - 2 * (f_term["2P"] - f_average) * R2_av / math.sqrt(3)) < 1e-7
assert abs(violation) > 1e-3 and average_energy > energy


def rotated_energy(theta):
    turned = list(average)
    turned[2] = math.cos(theta) * average[2] + math.sin(theta) * average[4]
    return dot(phi, hamiltonian(*integrals(turned))(phi))


step = 3e-4
slope = (rotated_energy(step) - rotated_energy(-step)) / (2 * step)
# tolerance covers the step^2 error of the central difference
assert abs(slope / (2 * math.sqrt(3)) - violation) < 1e-5
print(f"2P, average orbitals: R2 = {R2_av:.6f}, protected M = {violation:.6f} hartree")
print(f"2P, average orbitals: dE/dtheta = {slope:.5f} hartree,"
      f" dE/dtheta/(2 sqrt 3) = {slope / (2 * math.sqrt(3)):.5f} hartree")
print(f"2P, average orbitals: E = {average_energy:.6f} hartree, above term-dependent E by"
      f" {1e3 * (average_energy - energy):.4f} millihartree"
      f" = {EV * (average_energy - energy):.5f} eV")

# ---------- 2P: diagonalization with the three parent states ----------
states = [phi] + [row[3] for row in rows]
images = [H(state) for state in states]
matrix = np.array([[dot(u, v) for v in images] for u in states])
assert np.allclose(matrix, matrix.T, atol=1e-8)
values, vectors = np.linalg.eigh(matrix)
lowest = vectors[:, 0] * np.sign(vectors[0, 0])
parentage = np.array([row[1] for row in rows])
admixture = parentage @ lowest[1:]
other = np.linalg.norm(lowest[1:] - admixture * parentage)
lowering = energy - values[0]
assert lowering > 1e-7 and 1e-8 < abs(admixture) < other
print(f"2P, 4-state mixing: lowering = {1e3 * lowering:.5f} millihartree"
      f" = {1e3 * EV * lowering:.4f} meV")
print(f"2P, 4-state mixing: protected amplitude = {admixture:.3e},"
      f" unprotected amplitude = {other:.3e}")
print("tests ok")
```

Running it gives:

```
Nuclear charge 14, electrons 7, hartree = 27.211386 eV
25 x F2 coefficient, 2p3 terms: 4S -15.000, 2D -6.000, 2P 0.000 , average -6.000
25 x F2 coefficient, 2p2 parents: 3P -5.000, 1D 1.000, 1S 10.000
4S: E = -262.628874 hartree, R2(2p2p;3p2p) = 0.181699 hartree
4S: protected 2p->3p coupling, size = 4.5e-11 hartree
   parent 3P: c^2 = 1.000000, c = 1.000000, M = 4.5e-11 (size) hartree
   2s->3s: |R1(2s2p;2p3s)| = 0.190867, singlet |M| = 1.7e-10, triplet |M| = 0.174237 hartree
2D: E = -262.294389 hartree, R2(2p2p;3p2p) = -0.180737 hartree
2D: protected 2p->3p coupling, size = 4.2e-11 hartree
   parent 3P: c^2 = 0.500000, c = 0.707107, M = -0.026563 hartree
   parent 1D: c^2 = 0.500000, c = 0.707107, M = 0.026563 hartree
   2s->3s: |R1(2s2p;2p3s)| = 0.187475, singlet |M| = 1.7e-10, triplet |M| = 0.076536 hartree
2P: E = -262.072776 hartree, R2(2p2p;3p2p) = 0.180099 hartree
2P: protected 2p->3p coupling, size = 4.0e-11 hartree
   parent 3P: c^2 = 0.500000, c = 0.707107, M = 0.044115 hartree
   parent 1D: c^2 = 0.277778, c = 0.527046, M = -0.006576 hartree
   parent 1S: c^2 = 0.222222, c = 0.471405, M = -0.058820 hartree
   2s->3s: |R1(2s2p;2p3s)| = 0.185188, singlet |M| = 1.7e-10, triplet |M| = 0.075603 hartree
2P, one trial p function within the basis: protected |M| = 1.1e-10, largest parent |M| = 0.046537 hartree
2P, average orbitals: R2 = -0.180737, protected M = -0.050087 hartree
2P, average orbitals: dE/dtheta = -0.17351 hartree, dE/dtheta/(2 sqrt 3) = -0.05009 hartree
2P, average orbitals: E = -262.072225 hartree, above term-dependent E by 0.5509 millihartree = 0.01499 eV
2P, 4-state mixing: lowering = 0.79878 millihartree = 21.7359 meV
2P, 4-state mixing: protected amplitude = -2.259e-04, unprotected amplitude = 1.082e-02
tests ok
```
